# Heat current through an anharmonic junction and its conservation: verification in Python

```python
"""
Heat current through an anharmonic junction between harmonic leads.
Result under test (hbar = 1, current positive out of lead a):
  I_a = int dw/(4 pi) w Tr[G^< Sigma_a^> - G^> Sigma_a^<],
and I_L + I_R = 0 when the anharmonic self-energy is Phi-derivable and
self-consistent.  G: correlator of the central displacements; Sigma_a:
self-energy of lead a.  The bond coordinate d = u1 - u2 has the energy
  k d^2/2 + mu d^3/6 + lam d^4/24 - f d, with f fixing <d> = 0.
The junction can translate freely, so I_a is the power through the
contact spring: only velocities and relative displacements are stationary.
Spectra are stored as positive functions c = i G^<, i G^> and likewise
for the self-energies.  Energies and frequencies are in meV, and the
coordinates are mass weighted (unit meV^(-1/2)).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.signal import fftconvolve

MEV = 1e-3 * const.e
KB = const.k / MEV                              # meV per K
POWER = MEV**2 / const.hbar                     # meV^2/hbar in W
SPRING = const.hbar**2 / const.atomic_mass / MEV**2   # meV^2 u per N/m

# ---------------- example parameters ----------------
bead_mass, lead_mass = 90.0, 197.0              # u
cutoff = 18.0                                   # meV
spring_left, spring_mid, spring_right = 30.0, 20.0, 10.0   # N/m
morse_range = 10.0                              # 1/nm
temp_left, temp_right, temp_mean = 330.0, 270.0, 300.0     # K

mid_ev = spring_mid * 1e-18 / const.e           # eV/nm^2
cubic_ev = -3 * mid_ev * morse_range            # eV/nm^3
quartic_ev = 7 * mid_ev * morse_range**2        # eV/nm^4
length2 = const.hbar**2 / (bead_mass * const.atomic_mass) / MEV * 1e18
CUBIC = 1e3 * cubic_ev * length2**1.5
QUARTIC = 1e3 * quartic_ev * length2**2
K_MID = SPRING * spring_mid / bead_mass
lead_spring = lead_mass * cutoff**2 / 4 / SPRING


def lead_self_energy(w, contact):
    """Retarded self-energy of a semi-infinite chain on its bead."""
    q = cutoff**2 / 4
    x = w**2 - 2 * q
    root = np.where(np.abs(x) < 2 * q,
                    1j * np.sign(w) * np.sqrt(np.abs(4 * q**2 - x**2)),
                    np.sqrt(np.abs(x**2 - 4 * q**2)))
    bulk = (x - root) / (2 * q**2)
    surface = 1 / (w**2 - q - SPRING * contact / lead_mass - q**2 * bulk)
    return (SPRING * contact)**2 / (bead_mass * lead_mass) * surface


def solve(t_left, t_right, strength=1.0, sweeps=300, step=0.04,
          use_cubic=True):
    """Junction steady state; sweeps=2 gives the one-shot self-energy.
    mu^2 and lam are both multiplied by strength."""
    mu = CUBIC * np.sqrt(strength) * use_cubic
    lam = QUARTIC * strength
    half = int(round(4 * cutoff / step))
    grid = step * np.arange(-half, half + 1)
    w = grid.copy()
    w[half] = step / 2              # stands in for the limit w -> 0
    sig = [lead_self_energy(w, s) for s in (spring_left, spring_right)]
    gam = [-2 * s.imag for s in sig]
    occ = [1 / np.expm1(w / (KB * t)) for t in (t_left, t_right)]
    onsite = [SPRING * (s + spring_mid) / bead_mass
              for s in (spring_left, spring_right)]
    bond = np.array([[1.0, -1.0], [-1.0, 1.0]])
    odd = np.arange(-2 * half, 2 * half + 1)
    kernel = np.where(odd % 2 != 0,
                      2 / (np.pi * np.where(odd == 0, 1, odd)), 0.0)
    s_less = np.zeros_like(w)
    s_more = np.zeros_like(w)
    s_ret = np.zeros(w.size, complex)
    measure = step / (2 * np.pi)
    converged = False
    for sweep in range(sweeps):
        inverse = np.empty((w.size, 2, 2), complex)
        for a in range(2):
            inverse[:, a, a] = w**2 - onsite[a] - sig[a] - s_ret
        inverse[:, 0, 1] = inverse[:, 1, 0] = K_MID + s_ret
        green = np.linalg.inv(inverse)
        adjoint = green.conj().transpose(0, 2, 1)
        source_less = s_less[:, None, None] * bond
        source_more = s_more[:, None, None] * bond
        for a in range(2):
            source_less[:, a, a] += occ[a] * gam[a]
            source_more[:, a, a] += (1 + occ[a]) * gam[a]
        less = green @ source_less @ adjoint
        more = green @ source_more @ adjoint
        d_less = np.einsum('wij,ij->w', less, bond).real
        d_more = np.einsum('wij,ij->w', more, bond).real
        for d in (d_less, d_more):
            d[half] = (d[half - 1] + d[half + 1]) / 2
        variance = d_less.sum() * measure
        if sweep == sweeps - 1:
            break
        new = []
        for d in (d_less, d_more):
            two = fftconvolve(d, d) * measure
            three = fftconvolve(two, d) * measure
            new.append(mu**2 / 2 * two[half:3 * half + 1]
                       + lam**2 / 6 * three[2 * half:4 * half + 1])
        imag = -(new[1] - new[0]) / 2
        real = -fftconvolve(imag, kernel)[2 * half:4 * half + 1]
        new_ret = lam * variance / 2 + real + 1j * imag
        change = (np.abs(new_ret - s_ret).max()
                  / (np.abs(new_ret).max() + 1e-30)
                  + np.abs(new[0] - s_less).max()
                  / (np.abs(new[0]).max() + 1e-30))
        if change < 1e-11:
            converged = True
            break
        s_less, s_more, s_ret = new[0], new[1], new_ret
    flow = [gam[a] * (occ[a] * more[:, a, a].real
                      - (1 + occ[a]) * less[:, a, a].real)
            for a in range(2)]
    # At w -> 0 the energy-weighted spectral currents stay finite but are
    # opposite, because the collision term there vanishes.
    energy_flow = [grid * f for f in flow]
    near = [(e[half - 1] + e[half + 1]) / 2 for e in energy_flow]
    energy_flow[0][half] = (near[0] - near[1]) / 2
    energy_flow[1][half] = (near[1] - near[0]) / 2
    current = [np.sum(e) * measure / 2 * POWER for e in energy_flow]
    collision = s_less * d_more - s_more * d_less
    weight = [np.sum(w * (more - less)[:, a, a].real) * measure
              for a in range(2)]
    return dict(current=current, flow=flow, grid=grid, half=half,
                collision=collision, variance=variance, weight=weight,
                measure=measure, converged=converged, sweeps=sweep + 1)


def finite_chain_current(n_lead=400):
    """Harmonic chain started from separate thermal parts.  Returns the
    power through the left contact spring, the loss rate of H_L (which
    contains the on-site contact energy), and the growth rate of that
    on-site energy from the slope of the end atom's variance."""
    n = 2 * n_lead + 2
    mass = np.full(n, lead_mass)
    mass[n_lead:n_lead + 2] = bead_mass
    springs = np.full(n + 1, lead_spring)
    springs[0] = springs[-1] = 0.0              # free far ends
    springs[n_lead:n_lead + 3] = spring_left, spring_mid, spring_right
    k = np.diag(springs[:-1] + springs[1:])
    k -= np.diag(springs[1:-1], 1) + np.diag(springs[1:-1], -1)
    k = SPRING * k / np.sqrt(np.outer(mass, mass))
    uu, pp = np.zeros((n, n)), np.zeros((n, n))
    parts = [(0, n_lead, temp_left), (n_lead, n_lead + 2, temp_mean),
             (n_lead + 2, n, temp_right)]
    for lo, hi, temp in parts:
        val, vec = np.linalg.eigh(k[lo:hi, lo:hi])
        om = np.sqrt(val)
        coth = 1 / np.tanh(om / (2 * KB * temp))
        uu[lo:hi, lo:hi] = (vec * (coth / (2 * om))) @ vec.T
        pp[lo:hi, lo:hi] = (vec * (coth * om / 2)) @ vec.T
    val, vec = np.linalg.eigh(k)
    om = np.sqrt(np.maximum(val, 1e-12))        # one free translation
    end, bead = n_lead - 1, n_lead
    contact = SPRING * spring_left / lead_mass
    times = np.linspace(40, 80, 41)
    through, loss, variance = [], [], []
    for t in times:
        cos, sin = np.cos(om * t), np.sin(om * t)
        p_u = vec @ (-om * sin * vec[end])
        p_p = vec @ (cos * vec[end])
        end_u, end_p = p_p, vec @ (sin / om * vec[end])
        bead_u = vec @ (cos * vec[bead])
        bead_p = vec @ (sin / om * vec[bead])
        left_u, left_p = p_u @ uu, p_p @ pp
        stretch_u = contact * end_u + k[end, bead] * bead_u
        stretch_p = contact * end_p + k[end, bead] * bead_p
        through.append(left_u @ stretch_u + left_p @ stretch_p)
        loss.append(k[end, bead] * (left_u @ bead_u + left_p @ bead_p))
        variance.append(end_u @ uu @ end_u + end_p @ pp @ end_p)
    growth = (contact / 2 * (variance[-1] - variance[0])
              / (times[-1] - times[0]))
    return (np.mean(through) * POWER, np.mean(loss) * POWER,
            growth * POWER)


def oscillator(n):
    a = np.diag(np.sqrt(np.arange(1, n)), 1)
    return (a + a.T) / np.sqrt(2), 1j * (a.T - a) / np.sqrt(2)


def exact_two_oscillators(t=6.0, v=0.3, temp=0.5):
    """Current out of a one-mode lead into an anharmonic oscillator:
    direct expectation value and self-energy formula (unit frequency)."""
    nc, nl = 14, 26
    x, _ = oscillator(nc)
    y, py = oscillator(nl)
    hc = np.diag(np.arange(nc) + 0.5) + 0.3 / 6 * x @ x @ x
    hc = hc + 0.4 / 24 * x @ x @ x @ x
    h = (np.kron(hc, np.eye(nl)) + v * np.kron(x, y)
         + np.kron(np.eye(nc), np.diag(np.arange(nl) + 0.5)))
    energy, vec = np.linalg.eigh(h)
    boltz = np.exp(-np.arange(nl) / temp)
    start = np.zeros(nc)
    start[0] = 1.0
    rho = vec.T @ np.diag(np.kron(start, boltz / boltz.sum())) @ vec
    xe = vec.T @ np.kron(x, np.eye(nl)) @ vec
    flux = vec.T @ (v * np.kron(x, py)) @ vec
    phase = np.exp(1j * energy * t)
    direct = np.trace(rho @ (phase[:, None] * flux * phase.conj())).real
    product = (rho @ (phase[:, None] * xe * phase.conj())) * xe.T
    nodes, weights = np.polynomial.legendre.leggauss(80)
    occ = 1 / np.expm1(1 / temp)
    total = 0
    for s, wt in zip((nodes + 1) * t / 2, weights * t / 2):
        e = np.exp(-1j * energy * s)
        corr = e @ product @ e.conj()           # <x(t) x(s)>
        g_ret = -1j * (corr - corr.conj())
        g_less = -1j * corr.conj()
        tau = t - s
        d_less = v**2 / 2 * (-(occ + 1) * np.exp(-1j * tau)
                             + occ * np.exp(1j * tau))
        d_adv = -v**2 * np.cos(tau)
        total += 1j * wt * (g_ret * d_less + g_less * d_adv)
    return direct, total


def diagram_ratio(mu, lam, beta=2.0):
    """Exact dynamic self-energy / (bubble + sunset) at the first
    nonzero imaginary frequency, for one oscillator of unit frequency."""
    n = 40
    x, _ = oscillator(n)
    base = np.diag(np.arange(n) + 0.5) + mu / 6 * x @ x @ x
    base = base + lam / 24 * x @ x @ x @ x
    force = 0.0
    for _ in range(40):
        energy, vec = np.linalg.eigh(base - force * x)
        energy = energy - energy[0]
        prob = np.exp(-beta * energy)
        z = prob.sum()
        xe = vec.T @ x @ vec
        force -= np.sum(prob * np.diag(xe)) / z
    gap = energy[None, :] - energy[:, None]
    nu = 2 * np.pi / beta
    c_nu = np.sum(xe**2 * (prob[:, None] - prob[None, :]) / z
                  * gap / (gap**2 + nu**2))

    def c_tau(tau):
        return (np.exp(-energy * (beta - tau)) @ xe**2
                @ np.exp(-energy * tau)) / z
    nodes, weights = np.polynomial.legendre.leggauss(80)
    predicted = 0.0
    for tau, wt in zip((nodes + 1) * beta / 2, weights * beta / 2):
        c = c_tau(tau)
        predicted -= wt * np.cos(nu * tau) * (mu**2 / 2 * c**2
                                              + lam**2 / 6 * c**3)
    exact = 1 / c_nu - nu**2 - 1 - lam / 2 * c_tau(0.0)
    return exact / predicted


def classical_variance_ratio(strength, use_cubic=True):
    """Exact classical <d^2> over its harmonic value at temp_mean."""
    kt = KB * temp_mean
    var = kt / K_MID
    m = CUBIC * np.sqrt(strength) * use_cubic * var**1.5 / kt
    q = QUARTIC * strength * var**2 / kt
    y = np.linspace(-12, 12, 24001)
    pot = y**2 / 2 + m * y**3 / 6 + q * y**4 / 24

    def moment(f, power):
        p = np.exp(-(pot - f * y))
        return np.sum(p * y**power) / p.sum()
    f = brentq(lambda g: moment(g, 1), -1, 1, xtol=1e-13)
    return moment(f, 2)


# ---------------- tests of the ingredients ----------------
direct, formula = exact_two_oscillators()
assert abs(direct) > 1e-4
assert abs(direct - formula) < 1e-6

e1, e2 = 0.01, 0.005
bubble_limit = (2 * diagram_ratio(np.sqrt(e2), 0)
                - diagram_ratio(np.sqrt(e1), 0))
sunset_limit = 2 * diagram_ratio(0, e2) - diagram_ratio(0, e1)
assert abs(bubble_limit - 1) < 2e-3
assert abs(sunset_limit - 1) < 2e-3

harmonic = solve(temp_left, temp_right, strength=0.0)
chain, chain_loss, chain_growth = finite_chain_current()
assert abs(chain / harmonic['current'][0] - 1) < 0.01
assert chain_growth > chain
assert abs(chain - chain_loss - chain_growth) < 0.01 * chain_growth

# ---------------- junction ----------------
full = solve(temp_left, temp_right)
coarse = solve(temp_left, temp_right, step=0.08)
oneshot = solve(temp_left, temp_right, sweeps=2)
assert full['converged'] and coarse['converged']
i_left, i_right = full['current']
residual = abs(i_left + i_right) / i_left
violation = abs(sum(oneshot['current'])) / oneshot['current'][0]
grid_error = abs(coarse['current'][0] / i_left - 1)
assert i_left > 0 and residual < 1e-8
assert violation > 1e-5
assert grid_error < 2e-3
assert max(abs(x - 1) for x in full['weight']) < 2e-3

# Large low-frequency correlators cancel here, which costs digits.
lead_sum = full['flow'][0] + full['flow'][1]
mask = np.arange(lead_sum.size) != full['half']
pointwise = (np.abs(lead_sum + full['collision'])[mask].max()
             / np.abs(lead_sum[mask]).max())
assert pointwise < 1e-6

weak = [abs(sum(solve(temp_left, temp_right, s, sweeps=2)['current']))
        for s in (0.1, 0.05)]
order_ratio = weak[0] / weak[1]
assert abs(order_ratio - 4) < 0.5

positive = full['grid'] > 0
number_rate = (lead_sum[positive].sum() * full['measure']
               * MEV / const.hbar * 1e-12)
number_scale = (np.abs(full['flow'][0][positive]).sum()
                * full['measure'] * MEV / const.hbar * 1e-12)
moved_heat = (np.abs(full['grid'] * lead_sum)[positive].sum()
              * full['measure'] / 2 * POWER)
assert abs(number_rate) > 1e-6 * number_scale

# ---------------- equilibrium and neglected diagrams ----------------
eq_harm = solve(temp_mean, temp_mean, 0.0)
eq_full = solve(temp_mean, temp_mean)
assert abs(eq_full['current'][0]) < 1e-5 * i_left
for cubic_flag in (True, False):
    weak_eq = solve(temp_mean, temp_mean, 0.1, use_cubic=cubic_flag)
    ratio = weak_eq['variance'] / eq_harm['variance']
    assert abs(ratio - classical_variance_ratio(0.1, cubic_flag)) < 2e-3
var_negf = eq_full['variance'] / eq_harm['variance']
var_exact = classical_variance_ratio(1.0)
assert abs(var_negf / var_exact - 1) < 0.08

# ---------------- sizes of other neglected channels ----------------
bias = temp_left - temp_right
conductance = i_left / bias * 1e12
mid = (np.arange(4000) + 0.5) * cutoff / 4000
x = mid / (KB * temp_mean)
ceiling = (const.k * np.sum(x**2 * np.exp(x) / np.expm1(x)**2)
           * cutoff / 4000 / (2 * np.pi) * MEV / const.hbar * 1e12)
rel_cond = 1e-4
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
electronic = (lorenz * temp_mean * rel_cond * 2 * const.e**2 / const.h
              * 1e12)
side = 100.0
radiative = 4 * const.sigma * temp_mean**3 * (side * 1e-9)**2 * 1e12


def show(label, value, unit='', fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("bead mass", bead_mass, "u", '.0f')
show("lead atom mass", lead_mass, "u", '.0f')
show("lead cutoff", cutoff, "meV", '.1f')
show("lead spring from cutoff", lead_spring, "N/m", '.2f')
show("left contact spring", spring_left, "N/m", '.0f')
show("middle spring", spring_mid, "N/m", '.0f')
show("right contact spring", spring_right, "N/m", '.0f')
show("Morse range parameter", morse_range, "1/nm", '.0f')
show("cubic constant mu", cubic_ev, "eV/nm^3", '.1f')
show("quartic constant lam", quartic_ev, "eV/nm^4", '.0f')
show("left temperature", temp_left, "K", '.0f')
show("right temperature", temp_right, "K", '.0f')
show("two-oscillator current, direct", direct, "(unit freq.)", '.8f')
show("two-oscillator current, formula", formula.real, "(unit freq.)",
     '.8f')
show("bubble: exact/diagram, weak limit", bubble_limit, fmt='.5f')
show("sunset: exact/diagram, weak limit", sunset_limit, fmt='.5f')
show("harmonic current, Green functions",
     harmonic['current'][0] * 1e9, "nW")
show("harmonic contact power, finite chain", chain * 1e9, "nW")
show("finite chain, -d<H_L>/dt", chain_loss * 1e9, "nW")
show("finite chain, growth of on-site contact energy",
     chain_growth * 1e9, "nW")
show("one-shot I_L", oneshot['current'][0] * 1e9, "nW", '.6f')
show("one-shot I_R", oneshot['current'][1] * 1e9, "nW", '.6f')
show("one-shot |I_L+I_R|/I_L", violation, fmt='.2e')
show("one-shot violation ratio, strength 0.1/0.05", order_ratio,
     fmt='.3f')
show("conserving I_L", i_left * 1e9, "nW", '.6f')
show("conserving I_R", i_right * 1e9, "nW", '.6f')
show("conserving |I_L+I_R|/I_L", residual, fmt='.1e')
show("self-consistency sweeps", full['sweeps'], fmt='d')
show("relative change of I_L on doubled grid step", grid_error,
     fmt='.1e')
show("frequency-wise identity, relative error", pointwise, fmt='.1e')
show("commutator sum rule, bead 1", full['weight'][0], fmt='.5f')
show("commutator sum rule, bead 2", full['weight'][1], fmt='.5f')
show("conductance I_L/(T_L-T_R)", conductance, "pW/K", '.2f')
show("net phonon number from leads", number_rate, "1/ps", '.5f')
show("heat moved between frequencies", moved_heat * 1e9, "nW", '.5f')
show("rms bond fluctuation, driven",
     np.sqrt(full['variance'] * length2) * 1e3, "pm", '.2f')
show("300 K variance/harmonic, diagrams", var_negf)
show("300 K variance/harmonic, exact classical", var_exact)
show("one-channel ballistic ceiling, 300 K", ceiling, "pW/K", '.2f')
show("assumed electrical conductance", rel_cond, "x 2e^2/h", '.0e')
show("electronic heat conductance", electronic, "pW/K")
show("assumed side of facing square area", side, "nm", '.0f')
show("far-field blackbody conductance", radiative, "pW/K")
show("near-field gain to match phonons", conductance / radiative,
     fmt='.0f')
print("checks complete")
```

Running it gives:

```
bead mass: 90 u
lead atom mass: 197 u
lead cutoff: 18.0 meV
lead spring from cutoff: 61.16 N/m
left contact spring: 30 N/m
middle spring: 20 N/m
right contact spring: 10 N/m
Morse range parameter: 10 1/nm
cubic constant mu: -3744.9 eV/nm^3
quartic constant lam: 87381 eV/nm^4
left temperature: 330 K
right temperature: 270 K
two-oscillator current, direct: 0.02162960 (unit freq.)
two-oscillator current, formula: 0.02162960 (unit freq.)
bubble: exact/diagram, weak limit: 1.00000
sunset: exact/diagram, weak limit: 0.99998
harmonic current, Green functions: 1.0691 nW
harmonic contact power, finite chain: 1.0691 nW
finite chain, -d<H_L>/dt: -12.8210 nW
finite chain, growth of on-site contact energy: 13.8900 nW
one-shot I_L: 1.060995 nW
one-shot I_R: -1.068470 nW
one-shot |I_L+I_R|/I_L: 7.05e-03
one-shot violation ratio, strength 0.1/0.05: 3.933
conserving I_L: 1.066606 nW
conserving I_R: -1.066606 nW
conserving |I_L+I_R|/I_L: 1.3e-11
self-consistency sweeps: 19
relative change of I_L on doubled grid step: 1.2e-05
frequency-wise identity, relative error: 4.2e-09
commutator sum rule, bead 1: 0.99999
commutator sum rule, bead 2: 1.00000
conductance I_L/(T_L-T_R): 17.78 pW/K
net phonon number from leads: -0.01915 1/ps
heat moved between frequencies: 0.02423 nW
rms bond fluctuation, driven: 15.08 pm
300 K variance/harmonic, diagrams: 1.0270
300 K variance/harmonic, exact classical: 1.0074
one-channel ballistic ceiling, 300 K: 59.29 pW/K
assumed electrical conductance: 1e-04 x 2e^2/h
electronic heat conductance: 0.0568 pW/K
assumed side of facing square area: 100 nm
far-field blackbody conductance: 0.0612 pW/K
near-field gain to match phonons: 290
checks complete
```
